# Homodyne tomography with inefficient detectors: maximum likelihood and filtered back-projection: test program

```python
"""Balanced homodyne tomography with detector efficiency eta.

Result under test: ignoring eta, maximum likelihood (ML) and filtered
back-projection (FBP) both tend to the attenuated state; including eta,
both tend to the true state, ML with a positivity bias at finite data and
FBP with larger noise and a kernel that converges only for eta > 1/2.
Symbols: x_theta=(a exp(-i theta)+a^dagger exp(i theta))/sqrt(2), hbar=1;
y = recorded quadrature, scaled so that vacuum has variance 1/2;
rho = density matrix in the Fock basis; k = variable conjugate to x_theta
(k/sqrt(eta) is conjugate to y when eta is included).
"""
import numpy as np
from math import comb, factorial
from scipy.constants import physical_constants
from scipy.special import eval_genlaguerre, gammaln, ndtr
from scipy.stats import binom

DIM, PHASES, SHOTS, RECORDS = 5, 8, 1500, 24
ETA, CUTOFF, ITERATIONS = 0.8, 7.0, 5000
PHOTON_EV = 1.5
TOTAL = PHASES * SHOTS
theta = np.pi * np.arange(PHASES) / PHASES
levels = np.arange(DIM)
phase_factor = np.exp(1j * theta[:, None, None]
                      * (levels[:, None] - levels[None, :]))
psi_state = np.zeros(DIM, complex)
psi_state[:3] = [np.sqrt(0.2), 1j * np.sqrt(0.6), np.sqrt(0.2)]
rho_true = np.outer(psi_state, psi_state.conj())
edges = np.linspace(-6, 6, 49)
rng = np.random.default_rng(7)


def fock_functions(count, x):
    """Oscillator eigenfunctions psi_0 ... psi_(count-1)."""
    x = np.asarray(x, float)
    out = np.zeros((count,) + x.shape)
    out[0] = np.pi ** -0.25 * np.exp(-x * x / 2)
    if count > 1:
        out[1] = np.sqrt(2) * x * out[0]
    for n in range(1, count - 1):
        out[n + 1] = (np.sqrt(2 / (n + 1)) * x * out[n]
                      - np.sqrt(n / (n + 1)) * out[n - 1])
    return out


def ideal_density(x, angle):
    amp = np.tensordot(psi_state * np.exp(-1j * levels * angle),
                       fock_functions(DIM, x), axes=1)
    return np.abs(amp) ** 2


def attenuate(rho, eta):
    """Loss of photons, written with explicit Kraus operators."""
    out = np.zeros_like(rho)
    for lost in range(DIM):
        kraus = np.zeros((DIM, DIM))
        for n in range(DIM - lost):
            kraus[n, n + lost] = np.sqrt(comb(n + lost, lost)
                                         * eta ** n * (1 - eta) ** lost)
        out += kraus @ rho @ kraus.T
    return out


def measurement_matrix(eta):
    """Rows hold real and imaginary parts of the binned operators."""
    t, w = np.polynomial.legendre.leggauss(6)
    half = np.diff(edges) / 2
    y = (edges[:-1] + half)[:, None] + half[:, None] * t
    f = fock_functions(DIM, y)
    overlap = np.einsum('mbq,nbq,bq->mnb', f, f, half[:, None] * w)
    q = np.zeros_like(overlap)
    for m in range(DIM):
        for n in range(DIM):
            for lost in range(min(m, n) + 1):
                weight = np.sqrt(float(comb(m, lost) * comb(n, lost)))
                weight *= eta ** ((m + n - 2 * lost) / 2)
                weight *= (1 - eta) ** lost
                q[m, n] += weight * overlap[m - lost, n - lost]
    ops = phase_factor[:, None] * q.transpose(2, 0, 1)[None] / PHASES
    ops = ops.reshape(-1, DIM * DIM)
    return np.hstack([ops.real, ops.imag])


def as_vector(rho):
    flat = rho.reshape(rho.shape[:-2] + (DIM * DIM,))
    return np.concatenate([flat.real, flat.imag], axis=-1)


def likelihood_operator(freq, rho, matrix):
    prob = as_vector(rho) @ matrix.T
    r = (freq / prob) @ matrix
    r = r[:, :DIM * DIM] + 1j * r[:, DIM * DIM:]
    return r.reshape(-1, DIM, DIM), prob


def maximum_likelihood(freq, matrix):
    rho = np.tile(np.eye(DIM, dtype=complex) / DIM, (len(freq), 1, 1))
    for _ in range(ITERATIONS):
        r, _prob = likelihood_operator(freq, rho, matrix)
        rho = r @ rho @ r
        rho = (rho + rho.conj().transpose(0, 2, 1)) / 2
        rho /= np.trace(rho, axis1=1, axis2=2)[:, None, None]
    r, prob = likelihood_operator(freq, rho, matrix)
    gap = TOTAL * (np.linalg.eigvalsh(r)[:, -1] - 1)
    return rho, gap, TOTAL * np.sum(freq * np.log(prob), axis=1)


def exponential_elements(k):
    """<m|exp(-i k x)|n> from Laguerre polynomials."""
    out = np.zeros((DIM, DIM, len(k)), complex)
    for m in range(DIM):
        for n in range(m + 1):
            val = (np.sqrt(factorial(n) / factorial(m))
                   * (-1j * k / np.sqrt(2)) ** (m - n)
                   * np.exp(-k * k / 4)
                   * eval_genlaguerre(n, m - n, k * k / 2))
            out[m, n] = out[n, m] = val
    return out


def radial_nodes(cutoff, count):
    t, w = np.polynomial.legendre.leggauss(count)
    return cutoff * (t + 1) / 2, cutoff * w / 2


k_nodes, k_weights = radial_nodes(CUTOFF, 64)
elements = exponential_elements(k_nodes)


def back_projection(char, eta):
    """char[phase,k] is the characteristic function at k/sqrt(eta)."""
    w = k_weights * k_nodes * np.exp((1 - eta) * k_nodes ** 2 / (4 * eta))
    radial = np.einsum('k,lk,mnk->lmn', w, char, elements).real
    # The real part must be taken of the product of char and elements.
    return np.mean(phase_factor * radial, axis=0)


def empirical_char(y, eta):
    k = k_nodes / np.sqrt(eta)
    return np.exp(1j * y[:, :, None] * k).mean(axis=1)


# Detector model tested by counting photons behind a 50/50 beam splitter.
x_grid = np.linspace(-7, 7, 561)
dx = x_grid[1] - x_grid[0]
sigma = np.sqrt((1 - ETA) / 2)


def counting_test(lo_photons, angle):
    size = int(lo_photons / 2 + 9 * np.sqrt(lo_photons / 2) + 15)
    n = np.arange(size)
    log_amp = (-lo_photons / 4 + n * np.log(lo_photons / 2) / 2
               - gammaln(n + 1) / 2)
    u = np.exp(log_amp + 1j * n * angle)
    term = np.outer(u, u)
    amp = psi_state[0] * term
    root = np.sqrt(n[1:])
    for order in range(1, 3):
        new = np.zeros_like(term)
        new[1:] += root[:, None] * term[:-1]
        new[:, 1:] -= root[None, :] * term[:, :-1]
        term = new / np.sqrt(2 * order)
        amp = amp + psi_state[order] * term
    thin = binom.pmf(n[:, None], n[None, :], ETA)
    joint = thin @ np.abs(amp) ** 2 @ thin.T
    diff = n[:, None] - n[None, :]
    prob = np.bincount((diff + size - 1).ravel(), weights=joint.ravel())
    d = np.arange(-size + 1, size)
    scale = np.sqrt(2 * ETA * lo_photons)
    dens = ideal_density(x_grid, angle)
    arg = ((d + 0.5) / scale)[:, None] - np.sqrt(ETA) * x_grid
    cdf = ndtr(arg / sigma) @ dens * dx
    second = np.sum(prob * (d / scale) ** 2)
    limit = ETA * np.sum(dens * x_grid ** 2) * dx + (1 - ETA) / 2
    return np.max(np.abs(np.cumsum(prob) - cdf)), second - limit


mean_n = float(np.sum(levels * np.diag(rho_true).real))
dev_weak, excess_weak = counting_test(100, 0.7)
dev_strong, excess_strong = counting_test(400, 0.7)
assert dev_strong < 5e-3 and dev_strong < dev_weak / 2
assert abs(excess_weak - mean_n / 200) < 1e-6
assert abs(excess_strong - mean_n / 800) < 1e-6

# Binned operators tested against direct convolution of the ideal density.
rho_loss = attenuate(rho_true, ETA)
exact = []
for angle in theta:
    arg = (edges[:, None] - np.sqrt(ETA) * x_grid) / sigma
    exact.append(np.diff(ndtr(arg), axis=0)
                 @ ideal_density(x_grid, angle) * dx)
exact = np.maximum(np.array(exact).ravel() / PHASES, 0)
matrix_eta, matrix_one = measurement_matrix(ETA), measurement_matrix(1.0)
assert np.max(np.abs(matrix_eta @ as_vector(rho_true) - exact)) < 1e-8
assert np.max(np.abs(matrix_one @ as_vector(rho_loss) - exact)) < 1e-8
identity = as_vector(np.eye(DIM, dtype=complex))
assert np.max(np.abs(matrix_eta.sum(axis=0) - identity)) < 1e-6
parity_sign = (-1.0) ** levels
parity_loss = np.sum(parity_sign * np.diag(rho_loss).real)
parity_rule = np.sum(np.diag(rho_true).real * (1 - 2 * ETA) ** levels)
assert abs(parity_loss - parity_rule) < 1e-12
assert abs(np.sum(levels * np.diag(rho_loss).real) - ETA * mean_n) < 1e-12

# Laguerre elements tested by quadrature over the eigenfunctions.
f_grid = fock_functions(DIM, x_grid)
wave = np.exp(-1j * np.outer(x_grid, k_nodes))
direct = np.einsum('mx,nx,xk->mnk', f_grid, f_grid, wave,
                   optimize=True) * dx
assert np.max(np.abs(direct - elements)) < 1e-8

# FBP with exact data: characteristic function from the blurred density.
blur = np.exp(-(x_grid[:, None] - np.sqrt(ETA) * x_grid) ** 2
              / (2 * sigma ** 2)) / (sigma * np.sqrt(2 * np.pi))
blurred = np.array([blur @ ideal_density(x_grid, a) * dx for a in theta])
char_one = blurred @ np.exp(1j * np.outer(x_grid, k_nodes)) * dx
char_eta = blurred @ np.exp(1j * np.outer(x_grid, k_nodes)
                            / np.sqrt(ETA)) * dx
fbp_limit_raw = np.linalg.norm(back_projection(char_one, 1.0) - rho_loss)
fbp_limit_cor = np.linalg.norm(back_projection(char_eta, ETA) - rho_true)
assert fbp_limit_raw < 1e-3 and fbp_limit_cor < 1e-3

# Simulated records: ideal quadrature, then loss and vacuum noise.
fine = np.linspace(-7, 7, 8001)
data = np.zeros((RECORDS, PHASES, SHOTS))
for l, angle in enumerate(theta):
    dens = ideal_density(fine, angle)
    cdf = np.concatenate([[0], np.cumsum((dens[1:] + dens[:-1]) / 2)])
    draws = np.interp(rng.random((RECORDS, SHOTS)), cdf / cdf[-1], fine)
    noise = rng.normal(0, np.sqrt(0.5), draws.shape)
    data[:, l] = np.sqrt(ETA) * draws + np.sqrt(1 - ETA) * noise

# The density-matrix formula tested by integrating the FBP Wigner function.
sample = data[0, :, :20]
grid = np.arange(-6, 6.01, 0.2)
wigner = np.zeros((len(grid), len(grid)))
for l, angle in enumerate(theta):
    centre = grid[:, None] * np.cos(angle) + grid[None, :] * np.sin(angle)
    z = centre[:, :, None] - sample[l]
    kz = CUTOFF * z
    kernel = 2 * (np.cos(kz) + kz * np.sin(kz) - 1) / z ** 2
    wigner += kernel.sum(axis=2) / (4 * np.pi * sample.size)
sample_rho = back_projection(empirical_char(sample, 1.0), 1.0)
s = np.arange(-24, 24.01, 0.1)
plus = fock_functions(DIM, grid[:, None] + s / 2)
minus = fock_functions(DIM, grid[:, None] - s / 2)
fourier = np.exp(-1j * np.outer(s, grid)) * 0.1 / (2 * np.pi)
wigner_error = 0.0
for m, n in [(0, 0), (1, 0), (2, 0), (2, 1), (2, 2)]:
    basis = (plus[n] * minus[m]) @ fourier
    value = 2 * np.pi * np.sum(wigner * basis) * 0.2 ** 2
    wigner_error = max(wigner_error, abs(value - sample_rho[m, n]))
assert wigner_error < 1e-6

# Reconstructions of all records; the last ML input is the exact histogram.
clipped = np.clip(data, edges[0] + 1e-9, edges[-1] - 1e-9)
freq = np.array([[np.histogram(row, edges)[0] for row in rec]
                 for rec in clipped]).reshape(RECORDS, -1) / TOTAL
freq = np.vstack([freq, exact / exact.sum()])
ml_raw, gap_raw, _ = maximum_likelihood(freq, matrix_one)
ml_cor, gap_cor, loglik = maximum_likelihood(freq, matrix_eta)
truth_prob = matrix_eta @ as_vector(rho_true)
truth_loglik = TOTAL * freq @ np.log(np.maximum(truth_prob, 1e-300))
assert max(gap_raw.max(), gap_cor.max()) < 1.0
assert np.all(truth_loglik - loglik <= gap_cor + 1e-6)
ml_limit_raw = np.linalg.norm(ml_raw[-1] - rho_loss)
ml_limit_cor = np.linalg.norm(ml_cor[-1] - rho_true)
assert ml_limit_raw < 0.03 and ml_limit_cor < 0.03
fbp_raw = np.array([back_projection(empirical_char(y, 1.0), 1.0)
                    for y in data])
fbp_cor = np.array([back_projection(empirical_char(y, ETA), ETA)
                    for y in data])
estimates = {'ML, eta ignored': ml_raw[:-1], 'FBP, eta ignored': fbp_raw,
             'ML, eta included': ml_cor[:-1],
             'FBP, eta included': fbp_cor}

# Linear estimates must agree with their targets within sampling error.
for est, target in [(fbp_raw, rho_loss), (fbp_cor, rho_true)]:
    for part in (np.real, np.imag):
        error = np.abs(part(est.mean(axis=0) - target))
        standard = part(est).std(axis=0, ddof=1) / np.sqrt(RECORDS)
        assert np.all(error < 5 * standard + 2e-4)

stats = {}
for name, est in estimates.items():
    mean = est.mean(axis=0)
    bias = np.linalg.norm(mean - rho_true)
    scatter = np.sqrt(np.sum(np.abs(est - mean) ** 2) / (RECORDS - 1))
    rms = np.sqrt(np.mean(np.sum(np.abs(est - rho_true) ** 2, axis=(1, 2))))
    stats[name] = (bias, scatter, rms)
assert stats['ML, eta included'][0] < 0.5 * stats['ML, eta ignored'][0]
assert stats['FBP, eta included'][0] < 0.5 * stats['FBP, eta ignored'][0]
assert stats['ML, eta included'][2] < stats['FBP, eta included'][2]
assert stats['FBP, eta included'][1] > stats['FBP, eta ignored'][1]
low_ml = np.linalg.eigvalsh(ml_cor[:-1])[:, 0]
low_fbp = np.linalg.eigvalsh(fbp_cor)[:, 0]
assert low_ml.min() > -1e-10 and np.any(low_fbp < 0)


def kernel_peak(eta, cutoff):
    """Largest single-shot contribution to the two-photon population."""
    k, w = radial_nodes(cutoff, 240)
    e22 = exponential_elements(k)[2, 2].real
    w = w * k * e22 * np.exp((1 - eta) * k * k / (4 * eta))
    y = np.linspace(0, 5, 501)
    return np.max(np.abs(np.cos(np.outer(y, k) / np.sqrt(eta)) @ w))


peaks = {e: (kernel_peak(e, 8), kernel_peak(e, 12))
         for e in (0.9, 0.8, 0.6, 0.45)}
assert abs(peaks[0.8][1] / peaks[0.8][0] - 1) < 0.02
assert peaks[0.45][1] > 5 * peaks[0.45][0]
singular = {}
for e in (0.8, 0.45):
    sv = np.linalg.svd(measurement_matrix(e), compute_uv=False)
    singular[e] = sv[DIM ** 2 - 1] / sv[0]
    assert singular[e] > 1e-5 and sv[DIM ** 2] / sv[0] < 1e-10


def describe(name, rho):
    pops = ' '.join(f'{v:.4f}' for v in np.diag(rho).real)
    fid = (psi_state.conj() @ rho @ psi_state).real
    par = np.sum(parity_sign * np.diag(rho).real)
    energy = PHOTON_EV * np.sum(levels * np.diag(rho).real)
    print(f'{name}: P0..P4 = {pops}')
    print(f'  Im rho10 {rho[1, 0].imag:.4f}, fidelity {fid:.4f}, '
          f'parity {par:.4f}, energy {energy:.4f} eV')
    return energy


print(f'efficiency {ETA}, photon energy {PHOTON_EV} eV')
print(f'records {RECORDS}, phases {PHASES}, shots per phase {SHOTS}')
print(f'shots per record {TOTAL}, Fock dimension {DIM}')
print(f'bins per phase {len(edges)-1}, bin width {edges[1]-edges[0]:.2f}')
print(f'FBP cutoff {CUTOFF}, ML iterations {ITERATIONS}')
print('Photon counting: LO photons, max CDF error, 2nd-moment excess')
print(f'  100  {dev_weak:.2e}  {excess_weak:.6f}')
print(f'  400  {dev_strong:.2e}  {excess_strong:.6f}')
describe('True state', rho_true)
describe('Attenuated state', rho_loss)
for label, est in estimates.items():
    e_mean = describe(label, est.mean(axis=0))
    if label == 'ML, eta included':
        hartree = physical_constants['Hartree energy in eV'][0]
        print(f'  same energy in hartree {e_mean / hartree:.5f}')
print('Frobenius norms: bias, scatter per record, rms error')
for label, (b, sc, rm) in stats.items():
    print(f'  {label}: {b:.4f}, {sc:.4f}, {rm:.4f}')
print(f'attenuation bias norm {np.linalg.norm(rho_loss-rho_true):.4f}')
print('Exact-data distance to target: eta ignored, eta included')
print(f'  ML  {ml_limit_raw:.2e}, {ml_limit_cor:.2e}')
print(f'  FBP {fbp_limit_raw:.2e}, {fbp_limit_cor:.2e}')
print(f'largest certified log-likelihood gap {gap_cor.max():.4f}')
print(f'FBP records with a negative eigenvalue {np.sum(low_fbp < 0)}')
print(f'mean lowest eigenvalue of corrected FBP {low_fbp.mean():.4f}')
print(f'Wigner-overlap test, largest error {wigner_error:.1e}')
print('Kernel peak for P2: eta, cutoff 8, cutoff 12')
for e, (p8, p12) in peaks.items():
    print(f'  {e:.2f}  {p8:.3f}  {p12:.3f}')
print('Smallest/largest singular value of binned measurement')
for e, ratio in singular.items():
    print(f'  eta {e:.2f}: {ratio:.2e}')
print('checks complete')
```

Running it gives:

```
efficiency 0.8, photon energy 1.5 eV
records 24, phases 8, shots per phase 1500
shots per record 12000, Fock dimension 5
bins per phase 48, bin width 0.25
FBP cutoff 7.0, ML iterations 5000
Photon counting: LO photons, max CDF error, 2nd-moment excess
  100  8.18e-04  0.005000
  400  2.06e-04  0.001250
True state: P0..P4 = 0.2000 0.6000 0.2000 0.0000 0.0000
  Im rho10 0.3464, fidelity 1.0000, parity -0.2000, energy 1.5000 eV
Attenuated state: P0..P4 = 0.3280 0.5440 0.1280 0.0000 0.0000
  Im rho10 0.2222, fidelity 0.8073, parity -0.0880, energy 1.2000 eV
ML, eta ignored: P0..P4 = 0.3285 0.5420 0.1279 0.0010 0.0006
  Im rho10 0.2251, fidelity 0.8064, parity -0.0860, energy 1.2051 eV
FBP, eta ignored: P0..P4 = 0.3291 0.5439 0.1289 -0.0011 -0.0018
  Im rho10 0.2258, fidelity 0.8112, parity -0.0865, energy 1.1865 eV
ML, eta included: P0..P4 = 0.2032 0.5955 0.1989 0.0017 0.0007
  Im rho10 0.3426, fidelity 0.9890, parity -0.1945, energy 1.5018 eV
  same energy in hartree 0.05519
FBP, eta included: P0..P4 = 0.2012 0.5992 0.2012 0.0038 -0.0094
  Im rho10 0.3512, fidelity 1.0025, parity -0.2100, energy 1.4630 eV
Frobenius norms: bias, scatter per record, rms error
  ML, eta ignored: 0.2791, 0.0341, 0.2811
  FBP, eta ignored: 0.2758, 0.0628, 0.2825
  ML, eta included: 0.0151, 0.0362, 0.0385
  FBP, eta included: 0.0594, 0.2196, 0.2230
attenuation bias norm 0.2796
Exact-data distance to target: eta ignored, eta included
  ML  4.05e-05, 4.23e-04
  FBP 5.47e-06, 9.33e-06
largest certified log-likelihood gap 0.0004
FBP records with a negative eigenvalue 24
mean lowest eigenvalue of corrected FBP -0.1349
Wigner-overlap test, largest error 4.3e-10
Kernel peak for P2: eta, cutoff 8, cutoff 12
  0.90  3.515  3.516
  0.80  7.399  7.407
  0.60  130.736  149.893
  0.45  81016.996  50973481.578
Smallest/largest singular value of binned measurement
  eta 0.80: 7.14e-02
  eta 0.45: 3.29e-03
checks complete
```
